\section*{Gaussian and exponential interface roughness: spectra, scattering angles and channel mobility}

\section*{Question}

Electrons move in a thin channel against an interface at height $h(\mathbf r)$, where $\mathbf r$ lies in the plane. The height is an isotropic random function with zero mean and autocorrelation $C(r)=\langle h(\mathbf r')h(\mathbf r'+\mathbf r)\rangle$. Two models are proposed,
\begin{equation}
C_G=D^2e^{-r^2/L^2},\qquad C_E=D^2e^{-r/\lambda},
\end{equation}
with the same rms height $D$. The length $\lambda$ is chosen so that the power spectra
\begin{equation}
S(q)=\int d^2r\,C(r)\,e^{-i\mathbf q\cdot\mathbf r}
\end{equation}
agree at $q=0$. Here $\hbar\mathbf q$ is the momentum transfer, and $x=qL$.

For numbers, take round parameters in the rough regime of an AlGaN/GaN transistor channel: sheet density $n=6\times10^{12}\ \mathrm{cm^{-2}}$, mass $m=0.2\,m_0$, relative permittivity 10, $D=0.25$ nm and $L=4$ nm. Assume one parabolic subband with two spin states, a hard wall at the interface and no depletion charge. Unless stated otherwise, use zero temperature, no screening and the first Born approximation.

\section*{Part (a): the two spectra}

\textbf{Find $\lambda$ and both spectra.}

\textbf{Answer.} The Gaussian integral factorizes into Cartesian components. Completing the square in each gives
\begin{equation}
\int_{-\infty}^{\infty}e^{-s^2/L^2-iq_s s}\,ds=\sqrt\pi\,L\,e^{-q_s^2L^2/4}.
\end{equation}
The product of the two components is
\begin{equation}
S_G=\pi D^2L^2e^{-x^2/4}.
\end{equation}

For the exponential, put $a=1/\lambda$ and first leave out the factor $r$ of the area element. The radial integral converges for $a>0$, and its angular average is
\begin{align}
J(a)&=\frac1{2\pi}\int_0^{2\pi}\!d\varphi\int_0^\infty\! dr\,e^{-ar-iqr\cos\varphi}
=\frac1{2\pi}\int_0^{2\pi}\frac{d\varphi}{a+iq\cos\varphi}\\
&=\frac1{2\pi}\int_0^{2\pi}\frac{a\,d\varphi}{a^2+q^2\cos^2\varphi}.
\end{align}
The imaginary part vanished because $\cos\varphi$ changes sign under $\varphi\to\varphi+\pi$. With $t=\tan\varphi$, the full circle covers the real line twice, so
\begin{equation}
J(a)=\frac{a}{\pi}\int_{-\infty}^{\infty}\frac{dt}{a^2t^2+a^2+q^2}=\frac1{\sqrt{a^2+q^2}} .
\end{equation}
The missing factor $r$ is restored by $-d/da$:
\begin{equation}
S_E=2\pi D^2\left(-\frac{dJ}{da}\right)=\frac{2\pi D^2a}{(a^2+q^2)^{3/2}}
=\frac{2\pi D^2\lambda^2}{(1+q^2\lambda^2)^{3/2}} .
\end{equation}
Equality at $q=0$ requires $2\lambda^2=L^2$, hence $\lambda=L/\sqrt2$ and
\begin{equation}
S_E=\frac{\pi D^2L^2}{(1+x^2/2)^{3/2}} .
\end{equation}

\section*{Part (b): which model has more power?}

\textbf{Show that neither spectrum can be the larger at all $q$. Find where each one is larger, and evaluate their ratio for $x$ up to 8.}

\textbf{Answer.} The inverse transform at $r=0$ gives $\int_0^\infty qS\,dq/(2\pi)=C(0)=D^2$ for both models. Direct integration confirms it, with $u=x^2/2$:
\begin{align}
\frac{D^2}{2}\int_0^\infty xe^{-x^2/4}dx&=\frac{D^2}{2}\,(2)=D^2,\\
\frac{D^2}{2}\int_0^\infty\frac{x\,dx}{(1+x^2/2)^{3/2}}&=\frac{D^2}{2}\int_0^\infty\frac{du}{(1+u)^{3/2}}=D^2 .
\end{align}
The difference $S_E-S_G$, weighted by $q$, integrates to zero. Since it is continuous and not identically zero, it must change sign.

The ratio $R=S_E/S_G$ obeys
\begin{equation}
\ln R=\frac u2-\frac32\ln(1+u),\qquad
\frac{d\ln R}{du}=\frac12-\frac{3}{2(1+u)} .
\label{eq:R}
\end{equation}
It starts at $R=1$, falls until $u=2$ (that is, $x=2$), where $R=e/3^{3/2}=0.523$, and then rises without bound. There is therefore one crossing at $u>0$. Setting $v=1+u$ in $u=3\ln(1+u)$ gives
\begin{equation}
ve^{-v/3}=e^{-1/3}\quad\Rightarrow\quad
-\frac v3\,e^{-v/3}=-\frac{e^{-1/3}}3 .
\end{equation}
This has the form $We^W=\text{constant}$ with $W=-v/3$. The principal branch returns $v=1$, the starting point; the lower branch gives
\begin{equation}
u=-1-3W_{-1}\!\left(-\frac{e^{-1/3}}3\right)=5.71,\qquad x_c=\sqrt{2u}=3.38 .
\end{equation}
Numerical integration of the two autocorrelations gives

\begin{center}
\begin{tabular}{cccc}
$x$ & $S_G/D^2L^2$ & $S_E/D^2L^2$ & $R$\\
1 & 2.447 & 1.710 & 0.699\\
2 & 1.156 & 0.605 & 0.523\\
4 & 0.0575 & 0.116 & 2.02\\
6 & $3.88\times10^{-4}$ & 0.0379 & 97.8\\
8 & $3.54\times10^{-7}$ & 0.0166 & $4.69\times10^4$
\end{tabular}
\end{center}

The exponential model is thus far stronger at large momentum transfer, but weaker for $0<x<3.38$.

\section*{Part (c): origin of the tail}

\textbf{Which feature of $C_E$ produces its slow decay in $q$?}

\textbf{Answer.} For $x\gg1$, $S_E\simeq2^{3/2}\pi D^2L^2/x^3$. The source is the cusp of $C_E$ at $r=0$, where the slope is $-\sqrt2D^2/L$ in every direction. To test this, round the cusp without changing the height:
\begin{equation}
C_{\rm round}=D^2\exp\!\left[-\frac{\sqrt2}{L}\left(\sqrt{r^2+L^2}-L\right)\right].
\end{equation}
This function is smooth at the origin and has the same exponential decay length at large $r$. At $x=8$ its numerical transform is 1.1\% of $S_E$, although the rounding raises $S(0)$ by a factor 2.4. The cusp is thus what produces the power law. It does not account for the whole excess over the Gaussian: at $x=8$ the rounded spectrum is still about 520 times $S_G$.

A real interface cannot follow the cusp below the atomic spacing. For a rough spacing of 0.3 nm, the corresponding limit is $x=\pi L/(0.3\ \mathrm{nm})\approx42$, well above the values tabulated here.

\section*{Part (d): from roughness to a relaxation rate}

\textbf{Derive the scattering potential and the momentum relaxation rate. Does $R$ also compare scattering rates?}

\textbf{Answer.} Let $V(z)$ be the electron's potential energy in the channel. Moving the wall by $h$ while $V$ is held fixed is equivalent, in coordinates attached to the wall, to replacing $V(z)$ by $V(z+h)\simeq V(z)+hV'(z)$. To first order the subband energy shifts by $h\langle V'\rangle=eFh$, where $F$ is the mean field.

Let $P(z)$ be the fraction of the channel charge between the wall and $z$. With no depletion charge, Gauss's law gives $V'=(e^2n/\varepsilon)(1-P)$, where $\varepsilon$ is the permittivity. Averaging over the electrons means integrating over $dP$:
\begin{equation}
eF=\frac{e^2n}{\varepsilon}\int_0^1(1-P)\,dP=\frac{e^2n}{2\varepsilon}.
\end{equation}
For the example $F=0.543$ MV/cm. The wall-shift energy in a self-consistent Schr\"odinger--Poisson solution gives the same value to three digits.

Applied locally, this shift is a potential $U(\mathbf r)=eF\,h(\mathbf r)$. For plane waves normalized in area $A$,
\begin{equation}
\left\langle|\langle\mathbf k'|U|\mathbf k\rangle|^2\right\rangle
=\frac{(eF)^2}{A^2}\iint d^2r\,d^2r'\,C(|\mathbf r-\mathbf r'|)e^{-i\mathbf q\cdot(\mathbf r-\mathbf r')}
=\frac{(eF)^2S(q)}A .
\end{equation}
The golden rule, weighted by the fractional loss of forward momentum $1-\cos\theta$, is
\begin{equation}
\frac1\tau=\frac{2\pi}\hbar\sum_{\mathbf k'}\frac{(eF)^2S(q)}A(1-\cos\theta)\,\delta(E_{k'}-E_k).
\end{equation}
Roughness conserves spin, so only one spin state is summed. Using $\sum_{\mathbf k'}\to A\int k'dk'\,d\theta/(4\pi^2)$ and $k'dk'=m\,dE'/\hbar^2$,
\begin{equation}
\frac1\tau=\frac{m(eF)^2}{\hbar^3}\,\frac1{2\pi}\int_0^{2\pi}S(q)(1-\cos\theta)\,d\theta,
\qquad q=2k\sin\frac\theta2 .
\label{eq:rate}
\end{equation}

At given $q$, the field and the density of states are common to both models. So is any screening or form factor that depends on $q$ alone. They cancel, and $R(x)$ is the ratio of first-Born scattering rates at that $q$. It is not the ratio of the total rates in (\ref{eq:rate}), which average over angle.

\section*{Part (e): slow and fast electrons}

\textbf{Compare the total relaxation rates for $kL\ll1$ and $kL\gg1$.}

\textbf{Answer.} Write $\alpha=kL$ and $c=\cos\theta$. Then $x^2=4\alpha^2\sin^2(\theta/2)=2\alpha^2(1-c)$. Divide the angular averages in (\ref{eq:rate}) by $\pi D^2L^2$:
\begin{align}
g&=\frac1{2\pi}\int_0^{2\pi}(1-c)e^{-\alpha^2(1-c)/2}d\theta
=e^{-b}[I_0(b)-I_1(b)],\quad b=\frac{\alpha^2}2,\\
f&=\frac1{2\pi}\int_0^{2\pi}\frac{1-c}{[1+\alpha^2(1-c)]^{3/2}}\,d\theta .
\end{align}
The Bessel form follows from $I_0(b)=\langle e^{bc}\rangle$ and $I_1(b)=\langle c\,e^{bc}\rangle$, where the brackets denote the angular average.

\emph{Slow electrons.} Expand in $\alpha$, using $\langle1-c\rangle=1$ and $\langle(1-c)^2\rangle=1+\frac12=\frac32$:
\begin{equation}
g\simeq1-\frac{3\alpha^2}4,\qquad f\simeq1-\frac{9\alpha^2}4,\qquad
\frac fg\simeq1-\frac{3\alpha^2}2 .
\end{equation}
Even backscattering then lies below the crossing, and the exponential model relaxes momentum more slowly.

\emph{Fast electrons.} The Gaussian restricts $\theta$ to order $1/\alpha$, so $1-c\simeq\theta^2/2$ and
\begin{equation}
g\simeq\frac1{4\pi}\int_{-\infty}^{\infty}\theta^2e^{-\alpha^2\theta^2/4}d\theta
=\frac1{4\pi}\,\frac{4\sqrt\pi}{\alpha^3}=\frac1{\sqrt\pi\,\alpha^3}.
\end{equation}
For the exponential, split the range at $\delta$ with $1/\alpha\ll\delta\ll1$. Below $\delta$ put $t=\alpha\theta/\sqrt2$ and $T=\alpha\delta/\sqrt2$:
\begin{equation}
\frac{\sqrt2}{\alpha^3}\int_0^T\frac{t^2dt}{(1+t^2)^{3/2}}
=\frac{\sqrt2}{\alpha^3}\left[\operatorname{arsinh}T-\frac T{\sqrt{1+T^2}}\right]
\simeq\frac{\sqrt2}{\alpha^3}\left[\ln(\sqrt2\,\alpha\delta)-1\right].
\end{equation}
Above $\delta$ the 1 in the denominator is negligible, and $\sqrt{1-c}=\sqrt2\sin(\theta/2)$:
\begin{equation}
\frac1{\alpha^3}\int_\delta^\pi\frac{d\theta}{\sqrt2\sin(\theta/2)}
=\frac{\sqrt2}{\alpha^3}\left[\ln\tan\frac\theta4\right]_\delta^\pi
\simeq\frac{\sqrt2}{\alpha^3}\ln\frac4\delta .
\end{equation}
In the sum $\delta$ cancels. The two halves of the circle contribute equally, so dividing by $\pi$ gives
\begin{equation}
f\simeq\frac{\sqrt2}{\pi\alpha^3}\left[\ln(4\sqrt2\,\alpha)-1\right],\qquad
\frac fg\simeq\sqrt{\frac2\pi}\left[\ln(4\sqrt2\,kL)-1\right].
\end{equation}
The backscattering ratio grows exponentially with $(kL)^2$, but the total-rate ratio grows only logarithmically. Small angles still supply much of the relaxation: angles below $30^\circ$ give 35\% of $f$ at $kL=10$ and 62\% at $kL=100$. The logarithmic form is good to about 1\% at $kL=10$, but not at the $kL=2.46$ of part (f), where it gives 1.30 against the exact 1.03.

\section*{Part (f): the channel}

\textbf{Evaluate backscattering and mobility at the Fermi energy.}

\textbf{Answer.} With two spin states, $k_F=\sqrt{2\pi n}=0.614\ \mathrm{nm^{-1}}$ and $E_F=\hbar^2k_F^2/2m=0.0718$ eV. Backscattering has $x=2k_FL=4.91$, so
\begin{equation}
R=\frac{e^{24.13/4}}{(1+24.13/2)^{3/2}}\approx\frac{416}{47.2}=8.8 .
\end{equation}
The exponential model is stronger for angles above $2\arcsin(3.38/4.91)=87^\circ$.

For the total rate, $m/\hbar^2=k_F^2/(2E_F)=2.62\ \mathrm{eV^{-1}nm^{-2}}$, $eF=0.0543$ eV/nm and $\pi D^2L^2=3.14\ \mathrm{nm^4}$. The common prefactor is
\begin{equation}
\frac{2.62\times(0.0543)^2\times3.14\ \mathrm{eV}}{6.58\times10^{-16}\ \mathrm{eV\,s}}
\approx3.7\times10^{13}\ \mathrm{s^{-1}} .
\end{equation}
The angular averages are $g=0.0458$ and $f=0.0473$. They give rates of $1.69\times10^{12}$ and $1.75\times10^{12}\ \mathrm{s^{-1}}$. From $\mu=e\tau/m$, the roughness-limited mobilities are about 5200 (Gaussian) and 5000 cm$^2$/Vs (exponential).

The total rates differ by 3\%, although backscattering differs by a factor of 8.8. Angles above $150^\circ$ supply 2.0\% of the Gaussian relaxation rate and 15\% of the exponential one. The gain at angles above $87^\circ$ is nearly balanced by the loss below it. For the bare potential $eFh$ alone, one mobility value at this density would hardly distinguish the two spectra. This near-equality is not general: part (g) shows that screening, and a polarization charge moving with the interface, each widen the difference.

\section*{Part (g): limits of the model}

\textbf{Examine subband occupation, screening, temperature and repeated scattering. Relate the example to a real channel.}

\textbf{Answer.} \emph{Second subband.} The self-consistent solution needs a far boundary, taken here as a second hard wall 20 nm from the interface. With all electrons in the lowest subband, it puts the next one only $\Delta=0.0407$ eV higher. Without depletion charge the potential flattens beyond the electrons, so this spacing depends on the position of the far wall; a deeper channel makes it smaller still. Since $\Delta$ is below $E_F$, the one-subband assumption fails for these parameters even at zero temperature. The spacing does not stay fixed as the second subband fills: its electrons sit farther from the interface, so the field reaches deeper and the spacing grows. A self-consistent solution with both subbands filled to a common Fermi energy gives a spacing of 0.0626 eV in the 20 nm channel and 0.0627 eV in a 30 nm one. Equal densities of states then put the Fermi energy $(0.0718+0.0626)/2=0.0672$ eV above the lowest subband, which holds $0.0672/0.0718=94\%$ of the electrons. Its backscattering value becomes $x^2\approx22.6$, and $R$ falls from 8.8 to about 6.6. For the remaining 6\%, $x^2\approx1.5$ and $R\approx0.62$: there the exponential model backscatters less. These subband values come from the Hartree potential alone. Adding exchange and correlation in the local-density approximation raises the one-subband spacing to about 0.061 eV and the two-subband spacing to about 0.068 eV; the lower subband then holds 97\% of the electrons and its $R$ is about 7.7. The second subband remains occupied, but only narrowly. Scattering between subbands is left out, so the mobilities in part (f) belong to the idealized one-subband channel.

\emph{Screening.} Static screening divides $S$ by $(1+q_s/q)^2$, with $q_s=me^2/(2\pi\varepsilon\hbar^2)=0.756\ \mathrm{nm^{-1}}$ for a layer of zero thickness. It weakens small $q$ most. The mobilities rise to about 27\,000 (Gaussian) and 20\,000 cm$^2$/Vs (exponential), and the total-rate ratio rises from 1.03 to 1.38. A layer of zero thickness overstates the screening. The charge lies on average 2.7 nm from the wall, and averaging the interaction over its profile gives mobilities of about 14\,000 and 10\,000 cm$^2$/Vs instead. The ratio at fixed $q$ is unchanged.

\emph{Temperature.} At fixed $q$ both models have the same thermal occupation factors, so $R(q)$ does not change. The mobility does, because faster electrons enter. Averaging $\tau$ with weight $E(-\partial f_0/\partial E)$, where $f_0$ is the Fermi function, gives 9600 and 7500 cm$^2$/Vs at 300 K, and 13\,000 and 9300 cm$^2$/Vs at 425 K, Gaussian first. These values are unscreened and keep one subband.

\emph{Repeated scattering.} Two moderate deflections can replace one large one. For backscattering from $\mathbf k$ to $-\mathbf k$ through $\mathbf p$, the Gaussian spectra multiply to
\begin{equation}
e^{-L^2(|\mathbf p-\mathbf k|^2+|\mathbf p+\mathbf k|^2)/4}=e^{-L^2(p^2+k^2)/2},
\end{equation}
which peaks at $p=0$. Replacing the energy denominator $E-E_p$ by $E$ turns the second-order amplitude into $\langle\mathbf k'|U^2|\mathbf k\rangle/E$. If the heights are jointly Gaussian, $h^2$ has covariance $2C_G^2=2D^4e^{-2r^2/L^2}$, whose transform is $\pi D^4L^2e^{-x^2/8}$. Relative to single scattering this gives
\begin{equation}
\frac{(eF)^4\pi D^4L^2e^{-x^2/8}/E^2}{(eF)^2\pi D^2L^2e^{-x^2/4}}
=\left(\frac{eFD}{E}\right)^2e^{x^2/8}.
\end{equation}
At $2k_F$ the result is $(0.0136/0.0718)^2e^{3.02}\approx0.73$, which static screening lowers to 0.08 for a layer of zero thickness and to 0.16 for the actual charge profile. For a hot electron with $2kL=8$ the energy is 0.19 eV and the unscreened result is 15. These numbers warn that the first Born approximation can fail in the Gaussian tail; they are not corrections to the rates. Terms of the same order are omitted: the subband energy also has a part quadratic in $h$, higher subbands can serve as intermediate states, and the first- and third-order amplitudes interfere. Intermediate states with $E_p$ near $E$ also matter, and replacing the denominator by $E$ misses them. Keeping $E-E_p$, broadened by $\hbar/2$ times the total Gaussian scattering rate (2 to 3 meV), changes the unscreened 0.73 to about 9 and 15 to about 36. These values depend on the broadening: doubling it gives about 5 and 29. The large entries in part (b) are ratios of spectra, and become rate ratios only where single scattering dominates.

\emph{A real channel.} AlGaN/GaN channels often hold roughly $10^{13}\ \mathrm{cm^{-2}}$, so the chosen density is on the low side. Their room-temperature mobility is roughly 2000 cm$^2$/Vs, with polar optical phonons a major limit. The larger values found here describe roughness alone and are not predictions of the measured mobility. They also omit a part of the roughness potential: in AlGaN/GaN a polarization charge sits at the interface and moves with it, and its shifted potential opposes $eFh$. For a sheet charge equal to the electron density, including it would raise the unscreened one-subband mobilities to about 10\,000 (Gaussian) and 8100 cm$^2$/Vs (exponential). The total-rate ratio then rises from 1.03 to 1.25. The polarization charge of a real barrier usually exceeds the electron density, and the effect grows with it: a sheet charge of $10^{13}\ \mathrm{cm^{-2}}$ gives about 17\,000 and 11\,000 cm$^2$/Vs. To first order in $h$ this factor depends on $q$ alone, so it leaves $R$ unchanged. The roughness parameters are sample-dependent, and $R$ is very sensitive to $L$. Filling the second subband lowers the Fermi-energy backscattering ratio for the lower subband to about 6.6 with the Hartree potential, or 7.7 with local exchange and correlation. Screening by a layer of realistic thickness raises the one-subband mobilities by factors of about 2.7 (Gaussian) and 2.1 (exponential).

\section*{Values computed for the example and the checks}
\begin{verbatim}
Power spectra in units of D^2 L^2, from numerical transforms
qL=0: Gauss 3.142e+00, exp 3.142e+00, ratio 1
qL=1: Gauss 2.447e+00, exp 1.710e+00, ratio 0.6989
qL=2: Gauss 1.156e+00, exp 6.046e-01, ratio 0.5231
qL=4: Gauss 5.754e-02, exp 1.164e-01, ratio 2.022
qL=6: Gauss 3.877e-04, exp 3.793e-02, ratio 97.84
qL=8: Gauss 3.535e-07, exp 1.657e-02, ratio 4.687e+04
Crossing qL: 3.38
Lowest ratio exp/Gauss, at qL=2: 0.5231
Tail at qL=8 left after rounding cusp: 0.01112
Channel example, rough AlGaN/GaN regime
Sheet density: 6e+12 cm^-2
Effective mass: 0.2 m0
Relative permittivity: 10
Rms height D: 0.25 nm
Correlation length L: 4 nm
Fermi wavevector: 0.614 nm^-1
Fermi energy: 0.07182 eV
Mean field: 0.5429 MV/cm
Field from wall-shift energy: 0.5428 MV/cm
2 kF L: 4.912
Backscattering ratio exp/Gauss: 8.821
Crossing angle: 86.95 deg
Rate ratio, angles above 150 deg: 7.91
Share of Gauss rate above 150 deg: 1.966 %
Share of exp rate above 150 deg: 15.04 %
Relaxation rate, Gauss: 1.689e+12 s^-1
Relaxation rate, exp: 1.746e+12 s^-1
Total rate ratio exp/Gauss: 1.034
Roughness mobility, Gauss: 5207 cm2/Vs
Roughness mobility, exp: 5037 cm2/Vs
Neglected effects
Screening wavevector: 0.7559 nm^-1
Screened mobility, Gauss: 2.699e+04 cm2/Vs
Screened mobility, exp: 1.961e+04 cm2/Vs
Screened rate ratio exp/Gauss: 1.377
Second subband spacing: 0.04065 eV
Mobility Gauss, 300 K: 9556 cm2/Vs
Mobility exp, 300 K: 7455 cm2/Vs
Second-subband share estimate, 300 K: 33.8 %
Mobility Gauss, 425 K: 1.297e+04 cm2/Vs
Mobility exp, 425 K: 9292 cm2/Vs
Second-subband share estimate, 425 K: 35.99 %
Double/single, Gauss, at 2kF, bare: 0.7288
Double/single, Gauss, at 2kF, screened: 0.07677
Hot-electron energy for 2kL=8: 0.1905 eV
Double/single, Gauss, 2kL=8, bare: 15.13
Ratio at 2kL=8 with Gauss double term: 2906
Atomic cutoff pi L/a, a=0.3 nm: 41.89
\end{verbatim}
